# How much self-repulsion HSE short-range exchange keeps for a Gaussian defect orbital

**Question**

I am using HSE06 for a silicon vacancy in SiC and want a hand estimate of how strongly its exact exchange acts on a localised defect state. My model is one electron in a Gaussian orbital of width \(a\). Full exact exchange would cancel the whole Coulomb repulsion of this electron with itself. HSE uses exact exchange only with the short-range kernel \(\mathrm{erfc}(\omega s)/s\), so it must keep only a part of that repulsion in its exchange term.

What is that part as a function of \(a\) and \(\omega\)? I get stuck at the six-dimensional integral with the error function. I also don't know whether the mixing factor 1/4 belongs in the answer, or whether whatever is not kept is the self-interaction error.

**Answer**

**What is being counted**

Take the normalised orbital

\[
\phi(\mathbf r)=(\pi a^2)^{-3/4}e^{-r^2/2a^2},\qquad n=\phi^2=(\pi a^2)^{-3/2}e^{-r^2/a^2}.
\]

Each Cartesian component of the density has variance \(a^2/2\), so the rms radius is \(\sqrt{3/2}\,a\). Keep this convention in mind when you compare widths. If you instead write the density as \(e^{-r^2/2\sigma^2}\), then \(a=\sqrt2\,\sigma\).

Let \(C=e^2/4\pi\varepsilon_0\) and \(s=|\mathbf r-\mathbf r'|\). The self-repulsion integral is

\[
U=C\iint \frac{n(\mathbf r)\,n(\mathbf r')}{s}\,d^3r\,d^3r' ,
\]

and the Hartree energy of the electron with itself is \(+U/2\). The exchange energy of one occupied spin-orbital with itself, for a kernel \(v(s)\), is

\[
-\frac12\iint \phi(\mathbf r)\phi(\mathbf r')\,v(s)\,\phi(\mathbf r')\phi(\mathbf r)\,d^3r\,d^3r'
=-\frac12\iint n(\mathbf r)\,v(s)\,n(\mathbf r')\,d^3r\,d^3r'.
\]

This is minus the Hartree expression with the same kernel. HSE splits

\[
\frac1s=\frac{\mathrm{erfc}(\omega s)}{s}+\frac{\mathrm{erf}(\omega s)}{s}
\]

and applies exact exchange, with weight \(\alpha=1/4\), to the first term. Calling the corresponding parts of the integral \(U_{SR}\) and \(U_{LR}\), the exact-exchange energy is \(-\alpha U_{SR}/2\). Two fractions therefore need separate names:

- \(F=U_{SR}/U\) is the share of the self-repulsion that lies in the short-range kernel.
- \(\alpha F\) is the share that exact exchange in HSE really cancels.

**Reducing six dimensions to one**

The kernel depends on \(s\) alone, so change variables to \(\mathbf r=\mathbf R+\mathbf s/2\) and \(\mathbf r'=\mathbf R-\mathbf s/2\), which has unit Jacobian. The cross terms cancel in \(r^2+r'^2=2R^2+s^2/2\), giving

\[
n(\mathbf r)n(\mathbf r')=(\pi a^2)^{-3}e^{-2R^2/a^2}e^{-s^2/2a^2}.
\]

The integral over \(\mathbf R\) is \((\pi a^2/2)^{3/2}\), which leaves the prefactor \((2\pi a^2)^{-3/2}\). Multiplying by the shell area \(4\pi s^2\) gives the probability density of the distance,

\[
P(s)=\sqrt{\frac2\pi}\,\frac{s^2}{a^3}\,e^{-s^2/2a^2}.
\]

The bare integral follows from \(\int_0^\infty s\,e^{-s^2/2a^2}ds=a^2\):

\[
U=C\int_0^\infty\frac{P(s)}{s}\,ds=\sqrt{\frac2\pi}\,\frac{C}{a}.
\]

**The error-function integral**

The long-range part is the easier one:

\[
U_{LR}=C\sqrt{\frac2\pi}\,\frac1{a^3}\,I,\qquad I=\int_0^\infty s\,e^{-s^2/2a^2}\,\mathrm{erf}(\omega s)\,ds .
\]

Integrate by parts, using \(s\,e^{-s^2/2a^2}=-a^2\,\frac{d}{ds}e^{-s^2/2a^2}\). The boundary term vanishes at \(s=0\) because \(\mathrm{erf}(0)=0\), and at infinity because of the Gaussian. The derivative of \(\mathrm{erf}(\omega s)\) is \((2\omega/\sqrt\pi)e^{-\omega^2s^2}\), so

\[
I=a^2\,\frac{2\omega}{\sqrt\pi}\int_0^\infty e^{-\beta s^2}ds,\qquad
\beta=\omega^2+\frac1{2a^2}=\frac{1+2x^2}{2a^2},\qquad x=\omega a .
\]

The remaining integral is \(\tfrac12\sqrt{\pi/\beta}\), hence

\[
I=a^2\,\frac{\omega}{\sqrt\beta}=a^2\,\frac{\sqrt2\,x}{\sqrt{1+2x^2}} .
\]

Since \(U\) corresponds to \(I=a^2\), the ratio \(U_{LR}/U\) is \(I/a^2\), and

\[
\boxed{F=1-\frac{\sqrt2\,\omega a}{\sqrt{1+2\omega^2a^2}}}
\]

The fraction cancelled by HSE exact exchange is \(\alpha F\). Width and screening parameter enter only through their product: doubling the width has the same effect on \(F\) as doubling \(\omega\).

**Compact and wide orbitals**

For \(x\ll1\), expanding the square root gives

\[
F=1-\sqrt2\,x+\sqrt2\,x^3-\dots
\]

The first loss in the integral is \(\sqrt2\,xU=2C\omega/\sqrt\pi\), which does not depend on \(a\). It is \(C\) times the value of \(\mathrm{erf}(\omega s)/s\) at \(s\to0\): a very compact orbital sees the missing long-range kernel as a constant.

For \(x\gg1\), write the ratio as \((1+1/2x^2)^{-1/2}\) and expand:

\[
F\simeq\frac1{4x^2},\qquad U_{SR}\simeq\sqrt{\frac2\pi}\,\frac{C}{4\omega^2a^3}.
\]

The bare repulsion falls as \(1/a\), but the short-range part falls as \(1/a^3\), because the kernel now acts as a contact interaction. Its strength is

\[
4\pi C\int_0^\infty s\,\mathrm{erfc}(\omega s)\,ds=\frac{\pi C}{\omega^2},
\]

and multiplying by \(\int n^2d^3r=(2\pi a^2)^{-3/2}\) reproduces the expression for \(U_{SR}\).

**Which width gives a wanted fraction, and how sensitive is it?**

Put \(g=1-F\). Squaring \(g=\sqrt2x/\sqrt{1+2x^2}\) gives \(g^2(1+2x^2)=2x^2\), so \(2x^2=g^2/(1-g^2)\). With \(1-g^2=F(2-F)\),

\[
x=\frac{1-F}{\sqrt{2F(2-F)}} .
\]

Half of the repulsion is short-ranged at \(x=1/\sqrt6\).

For the sensitivity, differentiate and multiply by \(x\):

\[
\frac{dF}{d\ln x}=-\sqrt2\,x\,\frac{(1+2x^2)-2x^2}{(1+2x^2)^{3/2}}=-\frac{\sqrt2\,x}{(1+2x^2)^{3/2}} .
\]

The logarithm of its magnitude is stationary when \(1-6x^2/(1+2x^2)=0\), that is at \(x=1/2\), where the slope is \(-2/(3\sqrt3)=-0.385\).

**Numbers for a vacancy-sized orbital**

HSE06 has \(\omega=0.11\) per bohr, or \(2.079\ \mathrm{nm^{-1}}\). If your code uses the rounded value \(2.0\ \mathrm{nm^{-1}}\) (0.2 per ångström), the example below changes to \(F=0.546\) and \(\alpha FU=0.87\) eV. Take \(a=0.18\) nm, an rms radius of 0.22 nm, as a rough size for a silicon-vacancy state in SiC. With \(C=1.440\) eV nm,

\[
U=\frac{0.7979\times1.440}{0.18}=6.38\ \mathrm{eV},\qquad x=2.079\times0.18=0.374,
\]

\[
F=1-\frac{0.529}{\sqrt{1.280}}=0.532,\qquad \alpha F=0.133 .
\]

So 3.40 eV of the integral is short-ranged, and exact exchange keeps \(\alpha FU=0.85\) eV of it. In the total energy these integrals carry the factor 1/2: exact exchange contributes \(-0.42\) eV against a Hartree self-energy of \(+3.19\) eV.

With \(\omega\) held at the HSE06 value, the width changes the result as follows.

| \(a\) (nm) | \(F\) | \(\alpha F\) | \(\alpha FU\) (eV) |
|---|---|---|---|
| 0.08 | 0.771 | 0.193 | 2.77 |
| 0.18 | 0.532 | 0.133 | 0.85 |
| 0.50 | 0.173 | 0.043 | 0.10 |
| 2.00 | 0.014 | 0.004 | 0.002 |

The half-way width is 0.196 nm. At \(a=0.18\) nm the slope \(dF/d\ln x\) is −0.365, close to its steepest value of −0.385. At fixed \(\omega\), making \(a\) 10 percent smaller or larger moves \(F\) to 0.570 or 0.497. At fixed \(a=0.18\) nm, changing \(\omega\) to 1 or 4 \(\mathrm{nm^{-1}}\) gives 0.753 or 0.287. The last row of the table describes a smooth envelope only. A real shallow state also has atomic-scale structure and may have an anisotropic envelope, neither of which is in the formula.

**The rest is not the self-interaction error**

If nothing else acted, \((1-\alpha F)U/2=2.77\) eV of spurious self-energy would remain. But HSE also contains semilocal exchange and correlation, which cancel most of it. To see how much, freeze the orbital, give it occupation \(f\), and write

\[
E(f)=\tfrac12f^2U(1-\alpha F)+E_{sl}[fn],
\]

where \(E_{sl}\) is the semilocal exchange-correlation energy of the fully spin-polarised density. For PBE, set \(\alpha=0\) and use the PBE semilocal energy. For a single electron the correct \(E(1)\) is zero, and between \(f=0\) and \(f=1\) the correct energy is a straight line. Two errors can then be read off: \(E(1)\) itself, and the departure from the functional's own straight line, \(D=E(\tfrac12)-\tfrac12E(1)\). Numerical radial integration at \(a=0.18\) nm gives

| Functional | \(E(1)\) (eV) | \(D\) (eV) |
|---|---|---|
| PBE | −0.058 | −0.502 |
| HSE06 | −0.077 | −0.457 |

For this single Gaussian at full occupation the HSE06 error is below 0.1 eV in size, far from 2.77 eV, and slightly larger than that of PBE. The departure from linearity \(D\) is much larger in size, and HSE06 reduces it by only 0.045 eV, or 9 percent, relative to PBE. The exact-exchange term is quadratic in \(f\), so by itself it changes \(D\) by \((\tfrac14-\tfrac12)(-0.425)=+0.106\) eV. The accompanying change in the semilocal energy takes back 0.061 eV. These figures belong to an isolated, frozen, one-centre orbital; they are not corrections to a defect level in a crystal. The near-cancellation at \(f=1\) does not survive spreading the electron over several centres. For the four-site \((+,+,-,-)\) orbital introduced below, the semilocal terms overshoot and \(E(1)\) is \(-1.34\) eV for PBE and \(-1.06\) eV for HSE06, so there HSE06 has the smaller error.

**How far to trust this for the real vacancy**

One doubtful assumption is the single centre. The silicon vacancy is surrounded by four carbon dangling bonds. As a rough model, place a Gaussian of width 0.08 nm on each of four tetrahedral sites 0.19 nm from the vacancy centre, and combine them with signs \((+,+,-,-)\), which is one of the \(t_2\) states. Evaluating the Gaussian integrals gives an rms radius of 0.215 nm, \(U=7.07\) eV, \(F=0.577\) and \(\alpha FU=1.02\) eV. A single Gaussian of the same rms radius has \(a=0.176\) nm and \(F=0.541\), hence \(\alpha FU=0.89\) eV. The one-centre formula is thus about 6 percent low in \(F\) and 13 percent low in the kept energy for this combination, which has equal weight on all four sites. Other members of the same \(t_2\) set have the same rms radius about the vacancy centre but concentrate the electron on fewer sites. The combinations adapted to a threefold axis give \(F=0.699\) and \(\alpha FU=1.81\) eV for \((3,-1,-1,-1)\), and \(F=0.676\) and \(\alpha FU=1.61\) eV for \((0,0,1,-1)\). For these the formula is 20 to 23 percent low in \(F\) and 45 to 51 percent low in the kept energy. The guessed site width matters too: for \((+,+,-,-)\), widths of 0.06 and 0.10 nm give 1.31 and 0.84 eV.

The shape of a one-centre orbital matters less, about 5 to 8 percent in \(F\). At the rms radius of the 0.18 nm Gaussian, an exponential orbital has \(F=0.576\) and a p-type Gaussian has \(F=0.556\), against 0.532. For an estimate, quote \(F\approx0.5\) to \(0.7\) and roughly 1 to 2 eV kept, depending on how many dangling bonds share the electron, not three digits.

The crystal also screens. With a rough optical dielectric constant of 6.5 for SiC, a uniform medium would reduce \(U\) to 0.98 eV, a fraction 0.154 of the bare value. That is near \(\alpha F=0.133\), but the closeness depends on the width: the two fractions are equal at \(a=0.142\) nm, and for wide orbitals \(\alpha F\) goes to zero while the inverse dielectric constant does not. A uniform medium also overstates screening at short distances, so the agreement should not be used as evidence that HSE06 is accurate for this defect.

Finally, the formula concerns one spin-orbital. If two electrons of opposite spin fill the same orbital, the Hartree energy is \(2U\). Of this, \(U\) is self-energy, \(U/2\) for each electron, and the other \(U\) is genuine mutual repulsion, which exchange does not touch. The fraction \(\alpha F\) then applies to each electron's self-energy separately. Exchange with the occupied valence states, and the change of the orbital when the functional changes, require the full defect calculation.
